# Transmission of a long circular tube in free molecular flow: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Result under test: for free molecular flow with diffuse, non-sticking walls,
# a circular tube of diameter d and length L has transmission probability W with
#   W*L/d -> 4/3  and  1-sqrt(3d/L) <= W/(4d/(3L)) <= 1.
# P(z): probability that an entering molecule reaches depth z without a wall hit.
# u(z): wall emission flux divided by the flux incident on the tube entrance.
# Exact identity: W*L = 2*integral of P(z)*u(z) over the tube.
# Knudsen diffusivity: D = d*vbar/3. Numerical tube tests use d = 1, R = 1/2.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad

R = 0.5


def free_flight(z):
    return (2*R/(np.sqrt(z*z + 4*R*R) + z))**2


def wall_distance(r, phi):
    return r*np.cos(phi) + np.sqrt(max(R*R - (r*np.sin(phi))**2, 0.0))


def solve_tube(length, cells):
    """Piecewise-constant wall emission with equal current at all cell edges."""
    edges = np.linspace(0.0, length, cells + 1)
    q = free_flight(np.abs(edges[:, None] - edges[None, :]))
    matrix = np.empty((cells + 1, cells + 1))
    matrix[:, :-1] = np.diff(q, axis=1)
    matrix[:, -1] = -1.0
    solution = np.linalg.solve(matrix, -q[:, 0])
    return solution[-1], solution[:-1], edges


def trace_molecules(length, count, rng):
    """Three-dimensional flights; returns transmission and identity estimators."""
    radius = R*np.sqrt(rng.random(count))
    angle = 2*np.pi*rng.random(count)
    x, y = radius*np.cos(angle), radius*np.sin(angle)
    z = np.zeros(count)
    cosine2 = rng.random(count)
    angle = 2*np.pi*rng.random(count)
    sine = np.sqrt(1 - cosine2)
    vx, vy, vz = sine*np.cos(angle), sine*np.sin(angle), np.sqrt(cosine2)
    ids = np.arange(count)
    score = np.zeros(count)
    transmitted = 0
    while ids.size:
        a = vx*vx + vy*vy
        b = x*vx + y*vy
        root = np.sqrt(np.maximum(b*b + a*(R*R - x*x - y*y), 0.0))
        flight = (-b + root)/a
        z = z + flight*vz
        transmitted += np.count_nonzero(z >= length)
        keep = (z > 0) & (z < length)
        x = (x + flight*vx)[keep]
        y = (y + flight*vy)[keep]
        z, ids = z[keep], ids[keep]
        norm = np.hypot(x, y)
        x, y = R*x/norm, R*y/norm
        # Each entering molecule makes on average 2*u/R wall hits per length.
        score[ids] += R*free_flight(z)/length
        cosine2 = rng.random(ids.size)
        angle = 2*np.pi*rng.random(ids.size)
        normal = np.sqrt(cosine2)
        sine = np.sqrt(1 - cosine2)
        tangent = sine*np.cos(angle)
        vx = (-normal*x - tangent*y)/R
        vy = (-normal*y + tangent*x)/R
        vz = sine*np.sin(angle)
    w = transmitted/count
    return w, np.sqrt(w*(1-w)/count), score.mean(), score.std()/np.sqrt(count)


# Maxwellian mean speed and one-sided flux, with velocity unit sqrt(kT/m).
mean_speed = quad(lambda v: np.sqrt(2/np.pi)*v**3*np.exp(-v*v/2), 0, np.inf)[0]
one_sided = quad(lambda v: v*np.exp(-v*v/2)/np.sqrt(2*np.pi), 0, np.inf)[0]
assert abs(mean_speed - np.sqrt(8/np.pi)) < 1e-8
assert abs(one_sided/mean_speed - 0.25) < 1e-8

# Free-flight probability from entrance positions and cosine directions.
for depth in (0.3, 1.0, 3.0):
    direct = dblquad(
        lambda phi, r: r*wall_distance(r, phi)**2
        / (wall_distance(r, phi)**2 + depth**2),
        0, R, 0, np.pi, epsabs=1e-8, epsrel=1e-8)[0]/(np.pi**2*R*R)
    assert abs(direct - free_flight(depth)) < 1e-6
flight_integral = quad(free_flight, 0, np.inf)[0]
assert abs(flight_integral - 2/3) < 1e-7

# Net current in an infinite tube with a linear wall-emission gradient.
distance_integral = 2*dblquad(lambda phi, r: r*wall_distance(r, phi),
                              0, R, 0, np.pi)[0]
polar_integral = quad(lambda theta: np.cos(theta)**2, 0, np.pi)[0]
gradient_response = distance_integral*polar_integral/(np.pi**2*R*R)
assert abs(gradient_response - 4/3) < 1e-6
diffusivity_factor = gradient_response/4  # D divided by d*vbar

# Finite tubes: extrapolation removes the leading squared-cell-width error.
ratios = (5, 20, 50, 100, 200)
results = {}
for ratio in ratios:
    coarse, _, _ = solve_tube(ratio, 800)
    fine, u, edges = solve_tube(ratio, 1600)
    w = fine + (fine - coarse)/3
    results[ratio] = w
    relative = w/(4/(3*ratio))
    assert 1 - np.sqrt(3/ratio) <= relative <= 1
    assert np.max(np.abs(u + u[::-1] - 1)) < 1e-8
    assert np.all(np.diff(u) < 0)
    centres = (edges[1:] + edges[:-1])/2
    assert np.all((1-u)*free_flight(centres) <= fine)
    if ratio == 100:
        middle = np.abs(centres - ratio/2) < ratio/20
        slope = np.polyfit(centres[middle], u[middle], 1)[0]
        local_factor = -fine/(4*slope)
        entrance_u = u[0]
        assert abs(local_factor/diffusivity_factor - 1) < 0.015
relative_values = [results[r]*3*r/4 for r in ratios]
assert np.all(np.diff(relative_values) > 0)
assert abs(relative_values[-1] - 1) < 0.03

# Ray tracing tests both the finite-tube solution and the exact identity.
rng = np.random.default_rng(7319)
traces = {}
for ratio, count in ((5, 400000), (20, 200000)):
    traced = trace_molecules(ratio, count, rng)
    traces[ratio] = traced
    w_mc, error_mc, identity_mc, identity_error = traced
    assert abs(w_mc - results[ratio]) < 4.5*error_mc
    assert abs(identity_mc - results[ratio]) < 4.5*identity_error

# Worked example: chosen model precursor in a saturated through-pore.
diameter, length = 100e-9, 10e-6
temperature, pressure = 500.0, 10.0
molar_mass, collision_diameter = 0.100, 0.6e-9
mass = molar_mass/const.N_A
density = pressure/(const.k*temperature)
vbar = np.sqrt(8*const.k*temperature/(np.pi*mass))
incident = density*vbar/4
diffusivity = diameter*vbar/3
mean_free_path = 1/(np.sqrt(2)*np.pi*collision_diameter**2*density)
assert mean_free_path/diameter > 100
area = np.pi*diameter**2/4
entering = incident*area
diffusive_flux = diffusivity*density/length
w_long = diffusive_flux/incident
aspect = round(length/diameter)
w_finite = results[aspect]

print(f"Pore diameter: {diameter*1e9:.0f} nm")
print(f"Pore length: {length*1e6:.0f} micrometre")
print(f"Aspect ratio L/d: {aspect} (dimensionless)")
print(f"Temperature: {temperature:.0f} K")
print(f"Source pressure: {pressure:.0f} Pa")
print(f"Molar mass: {molar_mass*1e3:.0f} g/mol")
print(f"Collision diameter: {collision_diameter*1e9:.1f} nm")
print(f"Molecular mass: {mass:.4e} kg")
print(f"Number density: {density:.4e} m^-3")
print(f"Mean free path: {mean_free_path:.3e} m")
print(f"Mean free path / d: {mean_free_path/diameter:.0f} (dimensionless)")
print(f"Mean speed: {vbar:.2f} m/s")
print(f"Incident flux: {incident:.4e} m^-2 s^-1")
print(f"Knudsen diffusivity: {diffusivity:.4e} m^2/s")
print(f"Pore area: {area:.4e} m^2")
print(f"Diffusive flux estimate: {diffusive_flux:.4e} m^-2 s^-1")
print(f"Entering rate: {entering:.4e} s^-1")
print(f"Long-tube W: {w_long:.6f} (dimensionless)")
print(f"Finite-length W: {w_finite:.6f} (dimensionless)")
print(f"Long-tube transmitted rate: {entering*w_long:.4e} s^-1")
print(f"Finite-length transmitted rate: {entering*w_finite:.4e} s^-1")
print(f"Long-tube overestimate: {100*(w_long/w_finite-1):.2f} %")
print(f"Integral of P divided by d: {flight_integral:.6f} (dimensionless)")
print(f"Bulk D/(d*vbar): {diffusivity_factor:.6f} (dimensionless)")
print(f"Midtube D/(d*vbar), L/d=100: {local_factor:.6f} (dimensionless)")
print(f"First-cell wall u, L/d=100: {entrance_u:.5f} (dimensionless)")
print("Finite tubes: L/d, W, 4d/(3L), ratio, lower bound (dimensionless)")
for ratio in ratios:
    estimate = 4/(3*ratio)
    lower = max(0.0, 1-np.sqrt(3/ratio))
    print(f"{ratio:3d}  {results[ratio]:.6f}  {estimate:.6f}  "
          f"{results[ratio]/estimate:.4f}  {lower:.4f}")
print("Ray tracing: L/d, W, std error, identity W, std error (dimensionless)")
for ratio, values in traces.items():
    print(f"{ratio:3d}  " + "  ".join(f"{value:.5f}" for value in values))
print("OK")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 86, in <module>
    assert abs(direct - free_flight(depth)) < 1e-6
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: Two quadratures over starting positions and directions left out the factor 2π that comes from integrating the position angle over the tube's circular cross-section. This made the directly computed free-flight probability too small and caused the failed test; the bulk diffusion test further down had the same fault. Both prefactors are corrected, while the derived formulas, the tested cases and all tolerances are unchanged.

Repair:

```diff
@@ -79,9 +79,10 @@
 
 # Free-flight probability from entrance positions and cosine directions.
+# The position angle contributes 2*pi; symmetry halves the direction range.
 for depth in (0.3, 1.0, 3.0):
     direct = dblquad(
         lambda phi, r: r*wall_distance(r, phi)**2
         / (wall_distance(r, phi)**2 + depth**2),
-        0, R, 0, np.pi, epsabs=1e-8, epsrel=1e-8)[0]/(np.pi**2*R*R)
+        0, R, 0, np.pi, epsabs=1e-8, epsrel=1e-8)[0]*2/(np.pi*R*R)
     assert abs(direct - free_flight(depth)) < 1e-6
 flight_integral = quad(free_flight, 0, np.inf)[0]
@@ -89,6 +90,7 @@
 
 # Net current in an infinite tube with a linear wall-emission gradient.
-distance_integral = 2*dblquad(lambda phi, r: r*wall_distance(r, phi),
-                              0, R, 0, np.pi)[0]
+# The distance integral covers all positions and all transverse directions.
+distance_integral = 2*np.pi*2*dblquad(
+    lambda phi, r: r*wall_distance(r, phi), 0, R, 0, np.pi)[0]
 polar_integral = quad(lambda theta: np.cos(theta)**2, 0, np.pi)[0]
 gradient_response = distance_integral*polar_integral/(np.pi**2*R*R)
```

After the repair:

```
Pore diameter: 100 nm
Pore length: 10 micrometre
Aspect ratio L/d: 100 (dimensionless)
Temperature: 500 K
Source pressure: 10 Pa
Molar mass: 100 g/mol
Collision diameter: 0.6 nm
Molecular mass: 1.6605e-25 kg
Number density: 1.4486e+21 m^-3
Mean free path: 4.316e-04 m
Mean free path / d: 4316 (dimensionless)
Mean speed: 325.37 m/s
Incident flux: 1.1783e+23 m^-2 s^-1
Knudsen diffusivity: 1.0846e-05 m^2/s
Pore area: 7.8540e-15 m^2
Diffusive flux estimate: 1.5711e+21 m^-2 s^-1
Entering rate: 9.2544e+08 s^-1
Long-tube W: 0.013333 (dimensionless)
Finite-length W: 0.012945 (dimensionless)
Long-tube transmitted rate: 1.2339e+07 s^-1
Finite-length transmitted rate: 1.1980e+07 s^-1
Long-tube overestimate: 3.00 %
Integral of P divided by d: 0.666667 (dimensionless)
Bulk D/(d*vbar): 0.333333 (dimensionless)
Midtube D/(d*vbar), L/d=100: 0.331227 (dimensionless)
First-cell wall u, L/d=100: 0.99402 (dimensionless)
Finite tubes: L/d, W, 4d/(3L), ratio, lower bound (dimensionless)
  5  0.190942  0.266667  0.7160  0.2254
 20  0.059450  0.066667  0.8918  0.6127
 50  0.025276  0.026667  0.9479  0.7551
100  0.012945  0.013333  0.9709  0.8268
200  0.006560  0.006667  0.9840  0.8775
Ray tracing: L/d, W, std error, identity W, std error (dimensionless)
  5  0.19037  0.00062  0.19074  0.00026
 20  0.05960  0.00053  0.05961  0.00012
OK
```
